# Kramers' Shell-to-Shell Oscillator Strength and the Bound-Bound Gaunt Factor: test program

```python
# Result under test: for hydrogen (atomic units, infinite nuclear mass) the
# shell-averaged absorption strength from lower shell n to upper shell m tends to
#   f_K = 32/(3 sqrt3 pi n^5 m^3) (1/n^2 - 1/m^2)^(-3)   for n >> 1 and m-n >> 1,
# and the Gaunt factor g = f/f_K is 32 sqrt3 pi/243 for Lyman alpha.
# omega: transition energy; S: sum of |<r>|^2 over both shells;
# L = max(l, l'); R_plus: radial integral for l -> l+1, R_minus: for l -> l-1.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import airy, eval_genlaguerre, gammaln, jv, jvp
from sympy.physics.hydrogen import R_nl


def omega_of(n, m):
    return 0.5 * (1 / n**2 - 1 / m**2)


def kramers_f(n, m):
    return 32 / (3 * np.sqrt(3) * np.pi * n**5 * m**3) * (1 / n**2 - 1 / m**2) ** (-3)


def radial_u(n, l, r):
    """Normalized hydrogen radial function u = r R."""
    rho = 2 * r / n
    log_part = (0.5 * (gammaln(n - l) - gammaln(n + l + 1))
                + (l + 1) * np.log(rho) - rho / 2)
    return np.exp(log_part) * eval_genlaguerre(n - l - 1, 2 * l + 1, rho) / n


def radial_integrals(n, m, power=1):
    """Integrals of u_n r^power u_m for L = 1..n, by quadrature in sqrt(r)."""
    step = 0.02
    x = np.arange(step, np.sqrt(3 * n**2 + 40 * n), step)
    r = x**2
    weight = 2 * x * step * r**power
    lower = [radial_u(n, l, r) for l in range(n)]
    upper = [radial_u(m, l, r) for l in range(n + 1)]
    plus = np.array([np.sum(weight * lower[L - 1] * upper[L])
                     for L in range(1, n + 1)])
    minus = np.array([np.sum(weight * lower[L] * upper[L - 1]) if L < n else 0.0
                      for L in range(1, n + 1)])
    return plus, minus


def strength_S(n, m):
    plus, minus = radial_integrals(n, m)
    return np.sum(np.arange(1, n + 1) * (plus**2 + minus**2))


def exact_f(n, m):
    return 2 * omega_of(n, m) * strength_S(n, m) / (3 * n**2)


def gaunt(n, m):
    return exact_f(n, m) / kramers_f(n, m)


# Exact symbolic strengths against the numerical radial integrals
rs = sp.symbols("r", positive=True)


def symbolic_f(n, m):
    total = sp.Integer(0)
    for l in range(n):
        for k in (l - 1, l + 1):
            if 0 <= k < m:
                integrand = sp.expand(R_nl(n, l, rs, 1) * R_nl(m, k, rs, 1) * rs**3)
                total += max(l, k) * sp.integrate(integrand, (rs, 0, sp.oo)) ** 2
    gap = (sp.Rational(1, n**2) - sp.Rational(1, m**2)) / 2
    return sp.simplify(2 * gap * total / (3 * n**2))


f_lyman = symbolic_f(1, 2)
f_balmer = symbolic_f(2, 3)
assert f_lyman == sp.Rational(2**13, 3**9)
assert abs(exact_f(1, 2) - float(f_lyman)) < 1e-8
assert abs(exact_f(2, 3) - float(f_balmer)) < 1e-8
g_lyman = float(f_lyman) / kramers_f(1, 2)
assert abs(g_lyman - 32 * np.sqrt(3) * np.pi / 243) < 1e-12
assert abs(g_lyman - 0.717) < 5e-4

# Acceleration form: omega^2 <r> = <1/r^2> in the radial integrals
for n, m in ((1, 2), (3, 5), (10, 17)):
    length = np.array(radial_integrals(n, m)) * omega_of(n, m) ** 2
    force = np.array(radial_integrals(n, m, power=-2))
    assert np.max(np.abs(length - force)) < 1e-6 * np.max(np.abs(force))

# The parabola obeys Newton's law
sg, Ls = sp.symbols("sigma L", positive=True)
time_s = Ls**3 / 2 * (sg + sg**3 / 3)
r_s = Ls**2 / 2 * (1 + sg**2)
for coordinate in (Ls**2 / 2 * (1 - sg**2), Ls**2 * sg):
    velocity = sp.diff(coordinate, sg) / sp.diff(time_s, sg)
    acceleration = sp.diff(velocity, sg) / sp.diff(time_s, sg)
    assert sp.simplify(acceleration + coordinate / r_s**3) == 0


# Time integrals along the parabola against Airy functions
def airy_bracket(z, sign):
    ai, aip, _, _ = airy(z)
    return -aip + sign * np.sqrt(z) * ai


sigma = np.linspace(0, 40, 400001)
for L, om in ((1.0, 0.8), (1.3, 0.5)):
    r = L**2 / 2 * (1 + sigma**2)
    t = L**3 / 2 * (sigma + sigma**3 / 3)
    phi = 2 * np.arctan(sigma)
    dt_dsigma = L**3 / 2 * (1 + sigma**2)
    z = (om / 2) ** (2 / 3) * L**2
    for sign in (1, -1):
        y = np.cos(om * t - sign * phi) / r**2 * dt_dsigma
        direct = 2 * (np.sum(y) - 0.5 * (y[0] + y[-1])) * (sigma[1] - sigma[0])
        formula = 2 * np.pi * om * (2 / om) ** (2 / 3) * airy_bracket(z, sign)
        assert abs(direct - formula) < 2e-5

airy_integral = quad(lambda z: airy(z)[1] ** 2 + z * airy(z)[0] ** 2, 0, 25)[0]
assert abs(airy_integral - 1 / (2 * np.pi * np.sqrt(3))) < 1e-8

# Airy amplitudes against exact radial integrals, upper shell m = 2n
amplitude_error = {}
for n in (15, 30, 60):
    m = 2 * n
    om = omega_of(n, m)
    z = (om / 2) ** (2 / 3) * np.arange(1, n + 1) ** 2
    scale = 2 ** (2 / 3) * om ** (-5 / 3) * (n * m) ** (-1.5)
    plus, minus = radial_integrals(n, m)
    deviation = np.concatenate([plus - scale * airy_bracket(z, 1),
                                minus - scale * airy_bracket(z, -1)])
    amplitude_error[n] = np.max(np.abs(deviation)) / np.max(plus)
assert amplitude_error[60] < 0.06
assert amplitude_error[30] < 0.75 * amplitude_error[15]
assert amplitude_error[60] < 0.75 * amplitude_error[30]

# Gaunt factor tends to 1 with a deficit falling as n^(-2/3)
g_double = {n: gaunt(n, 2 * n) for n in (5, 10, 20, 40, 80)}
slope = np.log((1 - g_double[80]) / (1 - g_double[20])) / np.log(4)
assert abs(slope + 2 / 3) < 0.05
g_far = gaunt(40, 200)
assert abs(g_far - 1) < 0.03


# Fixed s = m-n: Kepler ellipse amplitudes and the Bessel limit
def bessel_gaunt(s):
    return np.sqrt(3) * np.pi * s * jv(s, s) * jvp(s, s)


ecc, s = 0.6, 3
u = np.arange(2000) * 2 * np.pi / 2000
mean_anomaly = u - ecc * np.sin(u)
jac = 1 - ecc * np.cos(u)
x_s = np.mean((np.cos(u) - ecc) * np.cos(s * mean_anomaly) * jac)
y_s = np.mean(np.sqrt(1 - ecc**2) * np.sin(u) * np.sin(s * mean_anomaly) * jac)
assert abs(x_s - jvp(s, s * ecc) / s) < 1e-10
assert abs(y_s - np.sqrt(1 - ecc**2) * jv(s, s * ecc) / (s * ecc)) < 1e-10
ellipse_integral = quad(lambda e: e * (jvp(s, s * e) ** 2
                        + (1 / e**2 - 1) * jv(s, s * e) ** 2), 0, 1)[0]
assert abs(ellipse_integral - jv(s, s) * jvp(s, s) / s) < 1e-9
g_step1 = {n: gaunt(n, n + 1) for n in (10, 80)}
g_step5 = gaunt(80, 85)
assert abs(g_step1[80] - bessel_gaunt(1)) < 2e-3
assert abs(g_step5 - bessel_gaunt(5)) < 3e-3
assert abs(bessel_gaunt(1000) - 1) < 0.01

# Rate formula: large circular orbit against the classical radiated power
alpha = const.fine_structure
n = 80
om = omega_of(n, n + 1)
R_circular = radial_integrals(n, n + 1)[0][-1]
power_quantum = om * 4 / 3 * alpha**3 * om**3 * R_circular**2 * n / (2 * n + 1)
power_classical = 2 / 3 * alpha**3 / (n * (n + 1)) ** 4
power_ratio = power_quantum / power_classical
assert abs(power_ratio - 1) < 0.03

# Worked example: Lyman alpha
hartree_eV = const.physical_constants["Hartree energy in eV"][0]
time_unit = const.physical_constants["atomic unit of time"][0]
om = omega_of(1, 2)
S_exact = strength_S(1, 2)
S_kramers = 2 / (np.sqrt(3) * np.pi * 8 * om**4)
rate = 4 / 3 * alpha**3 * om**3 * S_exact / 4 / time_unit
rate_kramers = 2 * alpha**3 * om**2 * kramers_f(1, 2) / 4 / time_unit
assert abs(rate / rate_kramers - g_lyman) < 1e-7

print("Lyman alpha, n=1 to n'=2")
print(f"omega = {om:.6f} hartree = {om * hartree_eV:.4f} eV")
print(f"radial integral 1s-2p = {radial_integrals(1, 2)[0][0]:.6f} bohr")
print(f"S exact = {S_exact:.6f} bohr^2")
print(f"S Kramers = {S_kramers:.6f} bohr^2")
print(f"f exact = {f_lyman} = {float(f_lyman):.6f} (no unit)")
print(f"f Kramers = {kramers_f(1, 2):.6f} (no unit)")
print(f"Gaunt factor = {g_lyman:.6f} (no unit)")
print(f"shell-averaged rate, exact = {rate:.4e} 1/s")
print(f"shell-averaged rate, Kramers = {rate_kramers:.4e} 1/s")
print(f"2p to 1s rate = {rate * 4 / 3:.4e} 1/s")
print("Other lines: f exact, f Kramers, Gaunt factor (no unit)")
for n, m in ((1, 3), (1, 10), (2, 3), (2, 4), (3, 4), (5, 10)):
    print(f"{n} to {m}: {exact_f(n, m):.6f}  {kramers_f(n, m):.6f}  {gaunt(n, m):.4f}")
print(f"Airy integral = {airy_integral:.8f} (no unit)")
print("Largest Airy amplitude error / largest amplitude, n'=2n")
for n, err in amplitude_error.items():
    print(f"n={n}: {err:.4f}")
print("Gaunt factor for n'=2n (no unit)")
for n, g in g_double.items():
    print(f"n={n}: {g:.5f}")
print(f"power of n in 1-g, from n=20 to 80 = {slope:.4f}")
print(f"Gaunt factor 40 to 200 = {g_far:.5f}")
print("Fixed step s=n'-n (no unit)")
for n, g in g_step1.items():
    print(f"s=1, n={n}: g = {g:.5f}")
print(f"s=5, n=80: g = {g_step5:.5f}")
for s in (1, 5, 20, 1000):
    print(f"Bessel limit s={s}: g = {bessel_gaunt(s):.5f}")
print(f"circular orbit 81 to 80: quantum/classical power = {power_ratio:.4f}")
print("every check passed")
```

It prints:

```
Lyman alpha, n=1 to n'=2
omega = 0.375000 hartree = 10.2043 eV
radial integral 1s-2p = 1.290266 bohr
S exact = 1.664787 bohr^2
S Kramers = 2.323295 bohr^2
f exact = 8192/19683 = 0.416197 (no unit)
f Kramers = 0.580824 (no unit)
Gaunt factor = 0.716563 (no unit)
shell-averaged rate, exact = 4.7012e+08 1/s
shell-averaged rate, Kramers = 6.5608e+08 1/s
2p to 1s rate = 6.2683e+08 1/s
Other lines: f exact, f Kramers, Gaunt factor (no unit)
1 to 3: 0.079102  0.103374  0.7652
1 to 10: 0.001605  0.002020  0.7946
2 to 3: 0.640747  0.846841  0.7566
2 to 4: 0.119321  0.145206  0.8217
3 to 4: 0.842096  1.097300  0.7674
5 to 10: 0.021037  0.023233  0.9055
Airy integral = 0.09188815 (no unit)
Largest Airy amplitude error / largest amplitude, n'=2n
n=15: 0.1625
n=30: 0.0867
n=60: 0.0503
Gaunt factor for n'=2n (no unit)
n=5: 0.90547
n=10: 0.94144
n=20: 0.96357
n=40: 0.97725
n=80: 0.98575
power of n in 1-g, from n=20 to 80 = -0.6772
Gaunt factor 40 to 200 = 0.98386
Fixed step s=n'-n (no unit)
s=1, n=10: g = 0.77733
s=1, n=80: g = 0.77854
s=5, n=80: g = 0.92414
Bessel limit s=1: g = 0.77856
Bessel limit s=5: g = 0.92428
Bessel limit s=20: g = 0.97022
Bessel limit s=1000: g = 0.99782
circular orbit 81 to 80: quantum/classical power = 0.9815
every check passed
```
